# Counting dangling bonds in the DAS reconstructions of Si(111): test program

```python
"""
Result under test: a dimer-adatom-stacking-fault (DAS) cell of size N x N,
N = 2n+1, on Si(111) has 2n^2+1 dangling bonds:
n(n+1) on adatoms, n(n-1) on rest atoms, 1 in the corner hole.

Method: atoms are placed in 3D, bonds are found from distances, and a
dangling bond is a valence (four per Si atom) that finds no partner.
Layers, bottom to top: sub, base, dimer, rest, adatom.
Lateral positions are in units of the 1x1 lattice vectors.
Lengths are in angstrom inside the geometry routines.
The adatom / dimer-layer contact of the T4 site is not counted as a bond.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import expit

cubic = const.physical_constants["lattice parameter of silicon"][0] * 1e10
side = cubic / np.sqrt(2)            # 1x1 surface lattice constant
bond = np.sqrt(3) * cubic / 4        # bulk bond length
low = bond / 3                       # height inside one double layer
vectors = side * np.array([[1.0, 0.0], [0.5, np.sqrt(3) / 2]])
IMAGES = [(p, q) for p in (-1, 0, 1) for q in (-1, 0, 1)]


def dimer_shift(i, j, N):
    """Displacement of an edge atom towards its dimer partner."""
    if j == 0:
        s, direction = i, (1, 0)
    elif i == 0:
        s, direction = j, (0, 1)
    elif i + j == N:
        s, direction = i, (1, -1)
    else:
        return np.zeros(2)
    if N % 2 == 0 and s == N - 1:    # no partner left on this edge
        return np.zeros(2)
    sign = 1 if s % 2 else -1
    return sign * (side - bond) / (2 * side) * np.array(direction)


def build(N):
    """Return layer names, lateral positions and heights of one cell."""
    atoms = []
    for i in range(N):
        for j in range(N):
            atoms.append(("sub", i + 1 / 3, j + 1 / 3, -low))
            atoms.append(("base", i, j, 0.0))
            if (i, j) != (0, 0):
                dx, dy = dimer_shift(i, j, N)
                atoms.append(("dimer", i + dx, j + dy, bond))
    for i in range(N):
        for j in range(N):
            if i + j <= N - 2:
                x, y = i + 2 / 3, j + 2 / 3
                atoms.append(("rest", x, y, bond + low))
                atoms.append(("rest", N - x, N - y, bond + low))
            if i % 2 == 0 and j % 2 == 0 and i + j <= N - 3:
                x, y = i + 1, j + 1
                atoms.append(("adatom", x, y, bond + 2 * low))
                atoms.append(("adatom", N - x, N - y, bond + 2 * low))
    kind = np.array([a[0] for a in atoms])
    flat = np.array([a[1:3] for a in atoms], dtype=float)
    height = np.array([a[3] for a in atoms])
    return kind, flat, height


def bond_matrix(kind, flat, height, N):
    """Number of bonds between each pair, periodic images included."""
    xy = flat @ vectors
    dz2 = (height[:, None] - height[None, :]) ** 2
    bonds = np.zeros((len(kind), len(kind)), dtype=int)
    for image in IMAGES:
        move = N * np.array(image) @ vectors
        d = xy[None, :, :] + move - xy[:, None, :]
        r = np.sqrt((d ** 2).sum(axis=2) + dz2)
        bonds += (r > 0.1) & (r < 1.15 * bond)
    ad, di = kind == "adatom", kind == "dimer"
    bonds[np.ix_(ad, di)] = 0
    bonds[np.ix_(di, ad)] = 0
    return bonds


def missing_valences(kind, bonds):
    """Unpaired valences; the lowest layer continues into the bulk."""
    free = 4 - bonds.sum(axis=1)
    free[kind == "sub"] = 0
    return free


# Structural count for several cell sizes
table = {}
for n in range(1, 7):
    N = 2 * n + 1
    kind, flat, height = build(N)
    bonds = bond_matrix(kind, flat, height, N)
    free = missing_valences(kind, bonds)
    assert free.min() >= 0 and free.max() == 1
    count = {name: int(free[kind == name].sum())
             for name in ("adatom", "rest", "dimer", "base")}
    di = kind == "dimer"
    dimers = int(bonds[np.ix_(di, di)].sum()) // 2
    total = int(free.sum())
    assert count["adatom"] == n * (n + 1)
    assert count["rest"] == n * (n - 1)
    assert count["base"] == 1 and count["dimer"] == 0
    assert total == 2 * n ** 2 + 1
    assert dimers == 3 * n
    top = int(np.isin(kind, ["adatom", "rest", "dimer"]).sum())
    extra = top - 2 * N ** 2
    assert extra == (n - 2) * (n + 1)
    # faulted rest-layer atoms lie straight above atoms of the sub layer
    subs = flat[kind == "sub"]
    above = sum(np.min(np.abs(subs - p).sum(axis=1)) < 1e-6
                for p in flat[kind == "rest"])
    assert above == n * (2 * n + 1)
    # removing one adatom must expose two more dangling bonds
    keep = np.ones(len(kind), dtype=bool)
    keep[np.where(kind == "adatom")[0][-1]] = False
    fewer = missing_valences(kind[keep], bonds[np.ix_(keep, keep)])
    assert fewer.sum() == total + 2
    table[n] = dict(count, total=total, dimers=dimers, extra=extra,
                    layer=int((kind == "rest").sum()),
                    density=total / N ** 2,
                    sites=(kind[free == 1], flat[free == 1]))

densities = [table[n]["density"] for n in table]
assert all(np.diff(densities) > 0) and max(densities) < 0.5
for n in table:
    gap = (4 * n - 1) / (2 * (2 * n + 1) ** 2)
    assert abs(0.5 - table[n]["density"] - gap) < 1e-12

# Even cells leave one unpaired dimer-layer atom on each of three edges
even_unpaired = {}
for N in (4, 6, 8):
    kind, flat, height = build(N)
    free = missing_valences(kind, bond_matrix(kind, flat, height, N))
    even_unpaired[N] = int(free[kind == "dimer"].sum())
    assert even_unpaired[N] == 3


def filling(n, hop, split, thermal):
    """Adatom electrons and number of partly filled bands.
    hop: adatom-rest hopping (eV) at the nearest distance,
    split: depth of rest and corner levels below adatoms (eV)."""
    names, flat = table[n]["sites"]
    N = 2 * n + 1
    xy = flat @ vectors
    near = 2 * side / np.sqrt(3)
    pieces = []
    for image in IMAGES:
        move = N * np.array(image) @ vectors
        r = np.linalg.norm(xy[None] + move - xy[:, None], axis=2)
        t = np.where((r > 0.1) & (r < 8.0),
                     -hop * np.exp(-(r - near) / 2.0), 0.0)
        pieces.append((np.array(image), t))
    onsite = np.diag(np.where(names == "adatom", 0.0, -split))
    energies, weights = [], []
    for p in range(6):
        for q in range(6):
            k = (np.array([p, q]) + 0.25) / 6
            H = onsite.astype(complex)
            for image, t in pieces:
                H = H + t * np.exp(2j * np.pi * (k @ image))
            assert np.allclose(H, H.conj().T)
            e, v = np.linalg.eigh(H)
            energies.append(e)
            weights.append((abs(v[names == "adatom"]) ** 2).sum(axis=0))
    energies, weights = np.array(energies), np.array(weights)
    electrons = len(names)

    def excess(mu):
        f = expit((mu - energies) / thermal)
        return 2 * f.sum() / len(energies) - electrons

    mu = brentq(excess, -6, 6, xtol=1e-13)
    f = expit((mu - energies) / thermal)
    mean = f.mean(axis=0)
    partial = int(((mean > 0.01) & (mean < 0.99)).sum())
    return 2 * (f * weights).sum() / len(energies), partial


split, hop, T_growth = 0.8, 0.1, 800.0
kT = const.k * T_growth / const.e
weak = {}
for n in range(1, 5):
    weak[n], partial = filling(n, 0.01, split, 0.001)
    assert abs(weak[n] - (2 * n - 1)) < 0.02
    assert table[n]["total"] % 2 == 1 and partial >= 1
cold, partial_cold = filling(3, hop, split, 0.001)
hot, _ = filling(3, hop, split, kT)

# Worked example: Si(111)-7x7
seven = table[3]
cell_nm = 7 * side / 10
area_cm2 = cell_nm ** 2 * np.sqrt(3) / 2 * 1e-14
db_density = seven["total"] / area_cm2

# Arrival of residual water, kinetic flux checked by a velocity integral
torr, T_gas, mass_u = 1e-10, 300.0, 18.015
mass = mass_u * const.atomic_mass
pressure = torr * const.torr
flux = pressure / np.sqrt(2 * np.pi * mass * const.k * T_gas)
sigma = np.sqrt(const.k * T_gas / mass)
mean_up = quad(lambda u: u * np.exp(-u * u / 2) / np.sqrt(2 * np.pi),
               0, 12)[0] * sigma
assert abs(pressure / (const.k * T_gas) * mean_up / flux - 1) < 1e-8
flux_cm2 = flux * 1e-4
arrival = db_density / flux_cm2

# Sizes of neglected effects
missing = 0.01
missing_change = 2 * missing * seven["adatom"] / seven["total"]
miscut = 0.1
step_nm = cubic / np.sqrt(3) / 10
terrace = step_nm / np.tan(np.radians(miscut))
step_cells = cell_nm * np.sqrt(3) / 2 / terrace
expansion = 4e-6
area_change = 2 * expansion * (T_growth - 295)
bending, eps_r = 0.5, 11.7
exchange = {}
for doping in (1e15, 1e19):
    rho = const.e * doping * 1e6
    eps = eps_r * const.epsilon_0
    width = np.sqrt(2 * eps * bending / rho)
    drop = width * quad(lambda s: rho * width * (1 - s) / eps, 0, 1)[0]
    assert abs(drop / bending - 1) < 1e-9
    exchange[doping] = doping * width * 100 * area_cm2

print("Counts from the atomic model, per cell (numbers)")
for n in range(1, 5):
    r = table[n]
    print(f"n={n}, {2*n+1}x{2*n+1}: adatom {r['adatom']}, rest {r['rest']},"
          f" corner {r['base']}, total {r['total']}")
    print(f"  rest-layer atoms {r['layer']}, dimers {r['dimers']},"
          f" extra atoms {r['extra']}, bonds per 1x1 {r['density']:.4f}")
print("Unpaired edge atoms in 4x4, 6x6, 8x8 cells:",
      *even_unpaired.values())
print("Adatom electrons per cell, weak hopping 0.01 eV, n=1..4:",
      *[f"{weak[n]:.3f}" for n in weak])
print(f"Model level splitting: {split:.1f} eV; hopping: {hop:.1f} eV")
print(f"7x7 adatom electrons, thermal energy 0.001 eV: {cold:.2f}")
print(f"7x7 partly filled bands in that model: {partial_cold}")
print(f"7x7 adatom electrons at {T_growth:.0f} K: {hot:.2f}")
print(f"Thermal energy at {T_growth:.0f} K: {kT:.4f} eV")
print(f"Si cubic lattice constant: {cubic/10:.4f} nm")
print(f"1x1 surface lattice constant: {side/10:.4f} nm")
print(f"7x7 cell side: {cell_nm:.3f} nm")
print(f"7x7 cell area: {area_cm2:.3e} cm2")
print(f"7x7 dangling-bond density: {db_density:.3e} cm-2")
print(f"Water pressure: {torr:.0e} Torr; gas temperature: {T_gas:.0f} K")
print(f"Water molecular mass: {mass_u:.3f} u")
print(f"Water arrival flux: {flux_cm2:.3e} cm-2 s-1")
print(f"Time for one arrival per dangling bond: {arrival:.0f} s"
      f" = {arrival/3600:.2f} h")
print(f"Missing adatoms (assumed): {100*missing:.1f} %")
print(f"  rise of dangling-bond count: {100*missing_change:.2f} %")
print(f"Miscut (assumed): {miscut:.1f} degree; step: {step_nm:.4f} nm")
print(f"  terrace width: {terrace:.0f} nm")
print(f"  share of cells cut by randomly placed straight steps parallel to a cell side: {100*step_cells:.2f} %")
print(f"Linear expansion (rough): {expansion:.0e} per K")
print(f"  fall of areal density, 295 to 800 K: {100*area_change:.2f} %")
print(f"Band bending (rough): {bending:.1f} V; permittivity: {eps_r:.1f}")
for doping, charge in exchange.items():
    print(f"  doping {doping:.0e} cm-3: {charge:.4f} electrons per 7x7 cell")
print("ALL CHECKS PASSED")
```

It prints:

```
Counts from the atomic model, per cell (numbers)
n=1, 3x3: adatom 2, rest 0, corner 1, total 3
  rest-layer atoms 6, dimers 3, extra atoms -2, bonds per 1x1 0.3333
n=2, 5x5: adatom 6, rest 2, corner 1, total 9
  rest-layer atoms 20, dimers 6, extra atoms 0, bonds per 1x1 0.3600
n=3, 7x7: adatom 12, rest 6, corner 1, total 19
  rest-layer atoms 42, dimers 9, extra atoms 4, bonds per 1x1 0.3878
n=4, 9x9: adatom 20, rest 12, corner 1, total 33
  rest-layer atoms 72, dimers 12, extra atoms 10, bonds per 1x1 0.4074
Unpaired edge atoms in 4x4, 6x6, 8x8 cells: 3 3 3
Adatom electrons per cell, weak hopping 0.01 eV, n=1..4: 1.000 3.001 5.003 7.007
Model level splitting: 0.8 eV; hopping: 0.1 eV
7x7 adatom electrons, thermal energy 0.001 eV: 5.32
7x7 partly filled bands in that model: 2
7x7 adatom electrons at 800 K: 5.40
Thermal energy at 800 K: 0.0689 eV
Si cubic lattice constant: 0.5431 nm
1x1 surface lattice constant: 0.3840 nm
7x7 cell side: 2.688 nm
7x7 cell area: 6.258e-14 cm2
7x7 dangling-bond density: 3.036e+14 cm-2
Water pressure: 1e-10 Torr; gas temperature: 300 K
Water molecular mass: 18.015 u
Water arrival flux: 4.778e+10 cm-2 s-1
Time for one arrival per dangling bond: 6354 s = 1.76 h
Missing adatoms (assumed): 1.0 %
  rise of dangling-bond count: 1.26 %
Miscut (assumed): 0.1 degree; step: 0.3136 nm
  terrace width: 180 nm
  share of cells cut by randomly placed straight steps parallel to a cell side: 1.30 %
Linear expansion (rough): 4e-06 per K
  fall of areal density, 295 to 800 K: 0.40 %
Band bending (rough): 0.5 V; permittivity: 11.7
  doping 1e+15 cm-3: 0.0050 electrons per 7x7 cell
  doping 1e+19 cm-3: 0.5032 electrons per 7x7 cell
ALL CHECKS PASSED
```
